# Periodic Headspace Pressure of a Pulsed Precursor Ampoule: a numerical check

```python
# Result under test: a precursor headspace that loses a fraction f of its
# vapour in each pulse, and whose deficit from saturation shrinks by a factor e
# between pulses, settles to the pulse-start pressure
#     P_start = P_sat * (1 - e) / (1 - (1 - f) * e).
# Symbols: V headspace volume, C outlet conductance, S source conductance,
# kp = C/V emptying rate, kr = S/V refilling rate, tp pulse time,
# tr recovery time, x = P_start/P_sat, q = e*(1-f) memory factor per cycle.
# The tests integrate the differential equations of emptying and refilling.
import numpy as np
from scipy.constants import R, N_A, k as kB, torr
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar


def periodic_ratio(f, e):
    return (1 - e) / (1 - (1 - f) * e)


def run_cycles(start, n, kp, kr, tp, tr, sat=1.0, feed=0.0, power=1):
    """Integrate n cycles; return pulse starts, last pulse end, and the
    amounts removed and sublimed in the last cycle (in pressure units)."""
    opts = dict(rtol=1e-9, atol=1e-12)
    starts, p = [start], start
    for _ in range(n):
        pulse = solve_ivp(
            lambda t, y: [-kp * y[0]**power + feed * (sat - y[0]),
                          kp * y[0]**power], (0, tp), [p, 0.0], **opts)
        end, removed = pulse.y[:, -1]
        rest = solve_ivp(
            lambda t, y: [kr * (sat - y[0]), kr * (sat - y[0])],
            (0, tr), [end, 0.0], **opts)
        p, sublimed = rest.y[:, -1]
        starts.append(p)
    return np.array(starts), end, removed, sublimed


# Rough typical values for a heated HfCl4 powder source
T = 443.0               # K
P_sat = 1.0             # Torr
molar_mass = 0.3203     # kg/mol
H_sub = 100e3           # J/mol
V = 300.0               # cm3
C = 300.0               # cm3/s
S = 60.0                # cm3/s, aged powder mostly sealed by residue
tp, tr = 0.5, 4.0       # s
bed_area = 30.0         # cm2
bed_depth = 1.0         # cm
bed_k = 0.10            # W/(m K), powder at low pressure
diameter_mol = 0.6e-9   # m, collision diameter
P_line = 0.1            # Torr, downstream of the valve

kp, kr = C / V, S / V
f, e = 1 - np.exp(-kp * tp), np.exp(-kr * tr)
x = periodic_ratio(f, e)
q = e * (1 - f)

# Periodic state from full and empty headspaces, for different rate pairs
for a_p, a_r in [(kp, kr), (0.1, 0.05), (3.0, 0.05), (0.2, 1.0)]:
    expected = periodic_ratio(1 - np.exp(-a_p * tp), np.exp(-a_r * tr))
    for initial in (1.0, 0.0):
        reached = run_cycles(initial, 80, a_p, a_r, tp, tr)[0][-1]
        assert abs(reached - expected) < 1e-6

# Transient and mass balance
starts, end, removed, sublimed = run_cycles(1.0, 25, kp, kr, tp, tr)
n = np.arange(len(starts))
assert np.allclose(starts, x + (1 - x) * q**n, atol=1e-7)
assert abs(removed - sublimed) < 1e-7
assert abs(removed - f * x) < 1e-7
settled = int(np.argmax(np.abs(starts / starts[-1] - 1) < 0.01)) + 1

# Recovery time for a wanted pressure ratio
x_goal = 0.95
e_goal = (1 - x_goal) / (1 - (1 - f) * x_goal)
tr_goal = -np.log(e_goal) / kr
assert abs(run_cycles(1.0, 25, kp, kr, tp, tr_goal)[0][-1] - x_goal) < 1e-6

# Sublimation continuing while the valve is open
g = np.exp(-(kp + kr) * tp)
y_open = kr / (kp + kr)
x_feed = (1 - e + e * (1 - g) * y_open) / (1 - e * g)
sim = run_cycles(1.0, 25, kp, kr, tp, tr, feed=kr)[0][-1]
assert abs(sim - x_feed) < 1e-6

# Viscous flow in a long tube: same removed fraction at saturation
a = f / (1 - f)
b = (1 - e) * (1 - a)
x_tube = (-b + np.sqrt(b * b + 4 * a * (1 - e))) / (2 * a)
sim = run_cycles(1.0, 30, a / tp, kr, tp, tr, power=2)[0][-1]
assert abs(sim - x_tube) < 1e-6

# One-way molecular flux per unit density, from the Maxwell distribution
flux_speed = np.sqrt(R * T / (2 * np.pi * molar_mass))      # m/s
sigma = np.sqrt(R * T / molar_mass)
mean_flux = quad(lambda v: v * np.exp(-v * v / (2 * sigma**2))
                 / (sigma * np.sqrt(2 * np.pi)), 0, 12 * sigma)[0]
assert abs(mean_flux / flux_speed - 1) < 1e-8
open_area = S * 1e-6 / flux_speed * 1e6                     # mm2
clean_tau = V / (flux_speed * 100 * bed_area) * 1e3         # ms

# Choked orifice; heat capacity with all nine vibrations classical
gamma = 13 / 12
r_crit = (2 / (gamma + 1))**(gamma / (gamma - 1))
choked_speed = sigma * np.sqrt(gamma) * (2 / (gamma + 1))**(
    (gamma + 1) / (2 * (gamma - 1)))


def isentropic_flux(r):
    return r**(1 / gamma) * sigma * np.sqrt(
        2 * gamma / (gamma - 1) * (1 - r**((gamma - 1) / gamma)))


best = minimize_scalar(lambda r: -isentropic_flux(r), bounds=(0.1, 0.99),
                       method="bounded", options={"xatol": 1e-10})
assert abs(best.x - r_crit) < 1e-5
assert abs(-best.fun / choked_speed - 1) < 1e-8
bore = np.sqrt(4 * C * 1e-6 / choked_speed / np.pi)         # m
choke_limit = r_crit * end * P_sat
assert P_line < choke_limit
free_path = kB * T / (np.sqrt(2) * np.pi * diameter_mol**2 * P_sat * torr)

# Adiabatic bound on gas cooling: energy leaves as enthalpy
gas_drop = T * (1 - (1 - f)**(gamma - 1))
energy = solve_ivp(lambda s, u: -gamma * u / (1 - s), (0, f), [1.0],
                   rtol=1e-10, atol=1e-12).y[0, -1]
assert abs(T * (1 - energy / (1 - f)) - gas_drop) < 1e-5

# Dose and steady sublimation cooling through the powder
full_content = P_sat * torr * V * 1e-6 / (R * T)           # mol
first_dose, steady_dose = f * full_content, f * x * full_content
R_thermal = bed_depth * 1e-2 / (bed_k * bed_area * 1e-4)   # K/W
cycle = tp + tr


def sat_factor(drop):
    return np.exp(-H_sub / R * (1 / (T - drop) - 1 / T))


heat_mean = steady_dose * H_sub / cycle
drop_first = R_thermal * heat_mean
drop = brentq(lambda d: d - drop_first * sat_factor(d), 0, 50)
x_cold = x * sat_factor(drop)
# independent march: surface temperature follows the simulated outflow
p, lagged_drop = 1.0, 0.0
for _ in range(100):
    history, _, out, _ = run_cycles(p, 1, kp, kr, tp, tr,
                                    sat=sat_factor(lagged_drop))
    p = history[-1]
    target = R_thermal * out * full_content * H_sub / cycle
    lagged_drop += 0.2 * (target - lagged_drop)
assert abs(lagged_drop - drop) < 1e-5
assert abs(p - x_cold) < 1e-6


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Source temperature", T, "K")
show("Saturation pressure", P_sat, "Torr")
show("Molar mass", molar_mass * 1e3, "g/mol")
show("Sublimation enthalpy", H_sub / 1e3, "kJ/mol")
show("Headspace volume V", V, "cm3")
show("Outlet conductance C", C, "cm3/s")
show("Source conductance S", S, "cm3/s")
show("Pulse time", tp, "s")
show("Recovery time", tr, "s")
show("Emptying rate C/V", kp, "1/s")
show("Refilling rate S/V", kr, "1/s")
show("Removed fraction f", f)
show("Deficit factor e", e)
show("Memory factor q", q)
show("Periodic ratio P_start/P_sat", x)
show("Periodic pulse-start pressure", x * P_sat, "Torr")
show("Periodic pulse-start pressure", x * P_sat * torr, "Pa")
show("Periodic pulse-end pressure", end * P_sat, "Torr")
for i in range(1, 5):
    show(f"Start pressure of pulse {i}", starts[i - 1] * P_sat, "Torr", 5)
show("First pulse within 1% of periodic value", settled)
show("First dose", first_dose * 1e6, "umol")
show("Periodic dose", steady_dose * 1e6, "umol")
show("Periodic dose, molecules", steady_dose * N_A)
show("Wanted ratio", x_goal)
show("Deficit factor for wanted ratio", e_goal)
show("Recovery time for wanted ratio", tr_goal, "s")
show("One-way flux speed", flux_speed, "m/s")
show("Open area equivalent to S", open_area, "mm2", 3)
show("Bed area", bed_area, "cm2")
show("Clean-surface refill time constant", clean_tau, "ms", 3)
show("Ratio with sublimation during pulse", x_feed)
show("  change from main formula", 100 * (x_feed / x - 1), "%", 3)
show("Ratio with long-tube viscous flow", x_tube)
show("  change from main formula", 100 * (x_tube / x - 1), "%", 3)
show("Powder depth", bed_depth, "cm")
show("Powder thermal conductivity", bed_k, "W/(m K)")
show("Mean sublimation heat flow", heat_mean * 1e3, "mW", 3)
show("Surface cooling, first estimate", drop_first, "K", 3)
show("Surface cooling, self-consistent", drop, "K", 3)
show("Start pressure with cooled surface", x_cold * P_sat, "Torr")
show("  change from main formula", 100 * (x_cold / x - 1), "%", 3)
show("Heat capacity ratio", gamma)
show("Adiabatic bound on gas cooling", gas_drop, "K", 3)
show("Equivalent choked bore", bore * 1e3, "mm", 3)
show("Critical pressure ratio", r_crit)
show("Highest line pressure for choking", choke_limit, "Torr", 3)
show("Line pressure", P_line, "Torr")
show("Assumed collision diameter", diameter_mol * 1e9, "nm")
show("Mean free path at saturation", free_path * 1e6, "um", 3)
show("Knudsen number of bore", free_path / bore, "", 3)
print("success")
```

Output:

```
Source temperature: 443 K
Saturation pressure: 1 Torr
Molar mass: 320.3 g/mol
Sublimation enthalpy: 100 kJ/mol
Headspace volume V: 300 cm3
Outlet conductance C: 300 cm3/s
Source conductance S: 60 cm3/s
Pulse time: 0.5 s
Recovery time: 4 s
Emptying rate C/V: 1 1/s
Refilling rate S/V: 0.2 1/s
Removed fraction f: 0.3935
Deficit factor e: 0.4493
Memory factor q: 0.2725
Periodic ratio P_start/P_sat: 0.757
Periodic pulse-start pressure: 0.757 Torr
Periodic pulse-start pressure: 100.9 Pa
Periodic pulse-end pressure: 0.4591 Torr
Start pressure of pulse 1: 1 Torr
Start pressure of pulse 2: 0.8232 Torr
Start pressure of pulse 3: 0.77502 Torr
Start pressure of pulse 4: 0.76189 Torr
First pulse within 1% of periodic value: 4
First dose: 4.273 umol
Periodic dose: 3.234 umol
Periodic dose, molecules: 1.948e+18
Wanted ratio: 0.95
Deficit factor for wanted ratio: 0.118
Recovery time for wanted ratio: 10.69 s
One-way flux speed: 42.78 m/s
Open area equivalent to S: 1.4 mm2
Bed area: 30 cm2
Clean-surface refill time constant: 2.34 ms
Ratio with sublimation during pulse: 0.7758
  change from main formula: 2.48 %
Ratio with long-tube viscous flow: 0.7842
  change from main formula: 3.6 %
Powder depth: 1 cm
Powder thermal conductivity: 0.1 W/(m K)
Mean sublimation heat flow: 71.9 mW
Surface cooling, first estimate: 2.4 K
Surface cooling, self-consistent: 2.1 K
Start pressure with cooled surface: 0.665 Torr
  change from main formula: -12.2 %
Heat capacity ratio: 1.083
Adiabatic bound on gas cooling: 18.1 K
Equivalent choked bore: 2.39 mm
Critical pressure ratio: 0.5882
Highest line pressure for choking: 0.27 Torr
Line pressure: 0.1 Torr
Assumed collision diameter: 0.6 nm
Mean free path at saturation: 28.7 um
Knudsen number of bore: 0.012
success
```
